# Mercury 6s6p levels and the King-Van Vleck factor: verification in Python

```python
"""
RESULT UNDER TEST
Levels E0, E1, E2 (3P0, 3P1, 3P2) and E1s (1P1) of one sp configuration fix
  zeta = 2(E2-E0)/3,  A = (E2+2E0)/3,  D = E1+E1s-A,
  lambda^2 = 2(A-E1)(E1s-A)/zeta^2.
For the given mercury levels lambda < 1, and lambda = 1 cannot fit them
with F0, G and zeta alone; a shifted J=1 diagonal energy would allow it.
F0: direct energy; G: exchange energy (Slater G^1 / 3); zeta: spin-orbit
parameter inside the triplet; lambda: reduction of singlet-triplet coupling;
A, D: diagonal energies of the triplet and singlet J=1 states.
A model atom (Hartree units) illustrates one effect that takes lambda below
one: the p orbital is different in the singlet and in the triplet. It does
not reproduce the value for mercury.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import least_squares
from sympy import pi
from sympy.physics.wigner import gaunt

# ---------- Hamiltonian in the 12 states (s spin, p orbital m, p spin) -----
sz = np.diag([0.5, -0.5])
s_up = np.array([[0.0, 1.0], [0.0, 0.0]])
lz = np.diag([1.0, 0.0, -1.0])
l_up = np.sqrt(2) * np.diag([1.0, 1.0], 1)
one2, one3, one12 = np.eye(2), np.eye(3), np.eye(12)


def triple(a, b, c):
    return np.kron(a, np.kron(b, c))


l_dot_s = (triple(one2, lz, sz)
           + 0.5 * (triple(one2, l_up, s_up.T) + triple(one2, l_up.T, s_up)))
spin_dot = (triple(sz, one3, sz)
            + 0.5 * (triple(s_up, one3, s_up.T) + triple(s_up.T, one3, s_up)))
triplet = (1.5 * one12 + 2 * spin_dot) / 2      # total S^2 divided by 2
singlet = one12 - triplet
# Slater-Condon exchange element: the two spins change places, m is kept
swap = one12.reshape(2, 3, 2, 12).transpose(2, 1, 0, 3).reshape(12, 12)
assert np.allclose(singlet @ l_dot_s @ singlet, 0)
for m in (-1, 0, 1):
    angular = float(4 * pi / 3 * gaunt(0, 1, 1, 0, m, -m) ** 2)
    assert abs(angular - 1 / 3) < 1e-12


def hamiltonian(F0, G, zeta, lam):
    mixed = triplet @ l_dot_s @ singlet
    spin_orbit = triplet @ l_dot_s @ triplet + lam * (mixed + mixed.T)
    return F0 * one12 - G * swap + zeta * spin_orbit


def four_levels(parameters):
    """Energies of 3P0, 3P1, 3P2, 1P1 when they lie in this order."""
    return np.linalg.eigvalsh(hamiltonian(*parameters))[[0, 2, 6, 10]]


def invert(levels):
    E0, E1, E2, E1s = levels
    zeta = 2 * (E2 - E0) / 3
    A = (E2 + 2 * E0) / 3
    D = E1 + E1s - A
    lam = np.sqrt(2 * (A - E1) * (E1s - A)) / zeta
    centre = A + zeta / 2
    return (D + centre) / 2, (D - centre) / 2, zeta, lam, A, D


# inversion formulas against diagonalization, on other parameter sets
for trial in [(10, 2, 1, 0.5), (7, 1.5, 1.2, 1.0), (20, 3, 2, 1.15)]:
    assert np.allclose(invert(four_levels(trial))[:4], trial, atol=1e-9)

# ---------- mercury levels -------------------------------------------------
levels = np.array([37645.0, 39412.0, 44043.0, 54069.0])
E0, E1, E2, E1s = levels
F0, G, zeta, lam, A, D = invert(levels)
spectrum = np.linalg.eigvalsh(hamiltonian(F0, G, zeta, lam))
assert np.allclose(spectrum, np.repeat(levels, [1, 3, 5, 3]), atol=1e-6)
scale = np.array([1e4, 1e3, 1e3, 1.0])
free_fit = least_squares(lambda p: four_levels(p * scale) - levels,
                         np.array([48000, 5000, 4000, 0.9]) / scale,
                         xtol=1e-13, ftol=1e-13, gtol=1e-13)
assert np.max(np.abs(free_fit.fun)) < 1e-2
assert np.allclose(free_fit.x * scale, [F0, G, zeta, lam], rtol=1e-5)
product_found = (A - E1) * (E1s - A)
product_unreduced = zeta ** 2 / 2
assert product_found < product_unreduced and lam < 1

# rounding of every level by up to half a unit
lam_range = [invert(levels + 0.5 * np.array(signs))[3]
             for signs in product((-1, 1), repeat=4)]
assert max(lam_range) < 1

# lambda = 1 with 3P0, 3P2 and 1P1 kept exact
push = product_unreduced / (E1s - A)
E1_predicted = A - push
D_unreduced = E1s - push
centre = A + zeta / 2
check = four_levels(((D_unreduced + centre) / 2,
                     (D_unreduced - centre) / 2, zeta, 1.0))
assert np.allclose(check, [E0, E1_predicted, E2, E1s], atol=1e-6)
assert abs(E1_predicted - E1) > 100

# lambda = 1 with the error shared among all four levels
unit_fit = least_squares(
    lambda p: four_levels((*(p * scale[:3]), 1.0)) - levels,
    np.array([48000, 5000, 4000]) / scale[:3],
    xtol=1e-12, ftol=1e-12, gtol=1e-12)
assert unit_fit.success and np.max(np.abs(unit_fit.fun)) > 50
unit_rms = np.sqrt(np.mean(unit_fit.fun ** 2))

# singlet weight and g factor of 3P1 from the M=1 eigenvector
lz_total = triple(one2, lz, one2)
sz_total = triple(sz, one3, one2) + triple(one2, one3, sz)
block = np.where(np.isclose(np.diag(lz_total + sz_total), 1))[0]
H_block = hamiltonian(F0, G, zeta, lam)[np.ix_(block, block)]
vector = np.linalg.eigh(H_block)[1][:, 0]
magnetic = np.diag(lz_total + 2 * sz_total)[block]
g_reduced = np.sum(magnetic * vector ** 2)
weight = (A - E1) / (E1s - E1)
weight_vector = vector @ singlet[np.ix_(block, block)] @ vector
assert abs(weight - weight_vector) < 1e-9
assert abs(g_reduced - (1.5 - weight / 2)) < 1e-9

# rival explanation: lambda = 1 and a shifted triplet J=1 diagonal energy
gap = E1s - E1
depth = (gap - np.sqrt(gap ** 2 - 2 * zeta ** 2)) / 2
shift = E1 + depth - A
coupling = zeta / np.sqrt(2)
rival, rival_vectors = np.linalg.eigh(
    [[A + shift, coupling], [coupling, D - shift]])
assert np.allclose(rival, [E1, E1s], atol=1e-6)
weight_rival = rival_vectors[1, 0] ** 2
g_rival = 1.5 - weight_rival / 2
assert g_reduced - g_rival > 0.005

# ---------- model atom: why the p orbital makes lambda smaller -------------
core_charge, inner_charge, decay = 2.0, 10.0, 2.5
x = np.linspace(np.log(1e-6), np.log(60), 900)
r = np.exp(x)
w = r * (x[1] - x[0])
r_small, r_large = np.minimum.outer(r, r), np.maximum.outer(r, r)
screen = inner_charge * np.exp(-decay * r)
V_core = -(core_charge + screen) / r
# spin-orbit weight (1/r) dV/dr; its constant factor cancels in all ratios
xi = ((core_charge + screen) / r ** 2 + decay * screen / r) / r
assert np.all(xi > 0)


def radial_states(l, local, nonlocal_kernel, ratio):
    count = int(np.log(300) / np.log(ratio)) + 1
    exponents = 0.25 * ratio ** np.arange(count)
    phi = r ** (l + 1) * np.exp(-np.outer(exponents, r))
    slope = ((l + 1) / r - exponents[:, None]) * phi
    norm = np.sqrt(phi ** 2 @ w)[:, None]
    phi, slope = phi / norm, slope / norm
    weighted = phi * w
    overlap = weighted @ phi.T
    H = 0.5 * (slope * w) @ slope.T
    H += (weighted * (local + l * (l + 1) / (2 * r ** 2))) @ phi.T
    H += weighted @ nonlocal_kernel @ weighted.T
    energies, coefficients = eigh(H, overlap)
    return energies, coefficients.T @ phi


def model_atom(ratio):
    """Valence s is the third s state; valence p is the second p state."""
    e_s, s_states = radial_states(0, V_core, np.zeros_like(r_small), ratio)
    P_s = s_states[2]
    direct = (1 / r_large) @ (w * P_s ** 2)
    exchange = np.outer(P_s, P_s) * r_small / r_large ** 2 / 3
    energies, orbitals = [], []
    for sign in (-1, 0, 1):                  # triplet, no exchange, singlet
        e_p, p_states = radial_states(1, V_core + direct,
                                      sign * exchange, ratio)
        P = p_states[1]
        if orbitals and np.sum(w * P * orbitals[0]) < 0:
            P = -P
        energies.append(e_p[1])
        orbitals.append(P)
    radii = [np.sum(w * r * P ** 2) for P in orbitals]
    P_t, P_x = orbitals[0], orbitals[2]
    z_tt, z_st, z_ss = (np.sum(w * xi * a * b) for a, b in
                        ((P_t, P_t), (P_t, P_x), (P_x, P_x)))
    z_00 = np.sum(w * xi * orbitals[1] ** 2)
    return (e_s[2], energies, radii, z_st / z_tt, z_ss / z_tt, z_00 / z_tt)


coarse, fine = model_atom(1.6), model_atom(1.5)
e_s, e_p, radii, lam_model, ratio_ss, ratio_00 = fine
assert abs(coarse[3] - lam_model) < 2e-3     # finite radial basis
assert e_s < 0 and e_p[0] < e_p[1] < e_p[2] < 0
assert radii[0] < radii[1] < radii[2]
assert ratio_ss < ratio_00 < 1
bound = np.sqrt(ratio_ss)
assert lam_model <= bound + 1e-12 and lam_model < 1
assert abs(lam_model / bound - 1) < 0.01     # near proportionality in core

# ---------- printed numbers ------------------------------------------------
to_cm = constants.value('hartree-inverse meter relationship') / 100
print("MERCURY sp LEVELS")
for name, value in zip(("3P0", "3P1", "3P2", "1P1"), levels):
    print(f"given {name} = {value:.0f} cm^-1")
print(f"zeta = {zeta:.2f} cm^-1")
print(f"zeta = {zeta / to_cm:.6f} hartree")
print(f"triplet J=1 diagonal A = {A:.2f} cm^-1")
print(f"singlet diagonal D = {D:.2f} cm^-1")
print(f"triplet centre F0-G = {centre:.2f} cm^-1")
print(f"F0 = {F0:.2f} cm^-1")
print(f"G = {G:.2f} cm^-1")
print(f"Slater integral G^1 = 3G = {3 * G:.2f} cm^-1")
print(f"A-E(3P1) = {A - E1:.2f} cm^-1")
print(f"E(1P1)-A = {E1s - A:.2f} cm^-1")
print(f"product of these = {product_found:.0f} cm^-2")
print(f"zeta^2/2 = {product_unreduced:.0f} cm^-2")
print(f"lambda^2 = {lam ** 2:.4f}")
print(f"lambda = {lam:.4f}")
print(f"coupling lambda*zeta/sqrt2 = {lam * coupling:.2f} cm^-1")
print(f"coupling for lambda=1 = {coupling:.2f} cm^-1")
print(f"lambda, rounding range = {min(lam_range):.4f}"
      f" to {max(lam_range):.4f}")
print(f"numerical fit lambda = {free_fit.x[3]:.4f}")
print("LAMBDA = 1")
print(f"downward push on 3P1 = {push:.2f} cm^-1")
print(f"predicted 3P1 = {E1_predicted:.2f} cm^-1")
print(f"predicted minus given 3P1 = {E1_predicted - E1:.2f} cm^-1")
for name, value in zip(("3P0", "3P1", "3P2", "1P1"), unit_fit.fun):
    print(f"best fit minus given {name} = {value:.1f} cm^-1")
print(f"best fit rms error = {unit_rms:.1f} cm^-1")
print("TWO EXPLANATIONS")
print(f"singlet weight in 3P1, reduced lambda = {weight:.5f}")
print(f"g(3P1), reduced lambda = {g_reduced:.4f}")
print(f"diagonal shift needed if lambda=1 = {shift:.2f} cm^-1")
print(f"singlet weight in 3P1, shifted = {weight_rival:.5f}")
print(f"g(3P1), shifted = {g_rival:.4f}")
print("MODEL ATOM")
print(f"core, inner charge = {core_charge:.0f}, {inner_charge:.0f} e")
print(f"screening decay = {decay:.1f} bohr^-1")
print(f"valence s energy in the ion = {e_s:.4f} hartree")
for name, energy, radius in zip(("triplet", "no exchange", "singlet"),
                                e_p, radii):
    print(f"p energy, {name} = {energy:.4f} hartree")
    print(f"p mean radius, {name} = {radius:.3f} bohr")
print(f"zeta(no exchange)/zeta(triplet) = {ratio_00:.4f}")
print(f"zeta(singlet)/zeta(triplet) = {ratio_ss:.4f}")
print(f"model lambda = {lam_model:.5f}")
print(f"Cauchy-Schwarz bound = {bound:.5f}")
print("all tests passed")
```

Output:

```
MERCURY sp LEVELS
given 3P0 = 37645 cm^-1
given 3P1 = 39412 cm^-1
given 3P2 = 44043 cm^-1
given 1P1 = 54069 cm^-1
zeta = 4265.33 cm^-1
zeta = 0.019434 hartree
triplet J=1 diagonal A = 39777.67 cm^-1
singlet diagonal D = 53703.33 cm^-1
triplet centre F0-G = 41910.33 cm^-1
F0 = 47806.83 cm^-1
G = 5896.50 cm^-1
Slater integral G^1 = 3G = 17689.50 cm^-1
A-E(3P1) = 365.67 cm^-1
E(1P1)-A = 14291.33 cm^-1
product of these = 5225864 cm^-2
zeta^2/2 = 9096534 cm^-2
lambda^2 = 0.5745
lambda = 0.7580
coupling lambda*zeta/sqrt2 = 2286.01 cm^-1
coupling for lambda=1 = 3016.05 cm^-1
lambda, rounding range = 0.7569 to 0.7590
numerical fit lambda = 0.7580
LAMBDA = 1
downward push on 3P1 = 636.51 cm^-1
predicted 3P1 = 39141.16 cm^-1
predicted minus given 3P1 = -270.84 cm^-1
best fit minus given 3P0 = 131.9 cm^-1
best fit minus given 3P1 = -158.1 cm^-1
best fit minus given 3P2 = 19.3 cm^-1
best fit minus given 1P1 = 6.9 cm^-1
best fit rms error = 103.4 cm^-1
TWO EXPLANATIONS
singlet weight in 3P1, reduced lambda = 0.02495
g(3P1), reduced lambda = 1.4875
diagonal shift needed if lambda=1 = 283.73 cm^-1
singlet weight in 3P1, shifted = 0.04431
g(3P1), shifted = 1.4778
MODEL ATOM
core, inner charge = 2, 10 e
screening decay = 2.5 bohr^-1
valence s energy in the ion = -0.5936 hartree
p energy, triplet = -0.1854 hartree
p mean radius, triplet = 3.717 bohr
p energy, no exchange = -0.1362 hartree
p mean radius, no exchange = 4.569 bohr
p energy, singlet = -0.1049 hartree
p mean radius, singlet = 6.034 bohr
zeta(no exchange)/zeta(triplet) = 0.5685
zeta(singlet)/zeta(triplet) = 0.1993
model lambda = 0.44596
Cauchy-Schwarz bound = 0.44641
all tests passed
```
